# Interface charge and the decoupling of polarizations in a ferroelectric bilayer: verification in Python

```python
"""Ferroelectric bilayer with free interface charge, short-circuited electrodes.

Result under test: frozen sheet charge sigma lets both layers rest at their
spontaneous polarizations exactly when sigma = P2 - P1 (normal from 1 to 2).
The responses stay coupled by K unless the charge follows P2 - P1.
Energy per area: G = l1 f1(P1) + l2 f2(P2) + K (P2 - P1 - sigma)^2 / 2,
K = l1 l2 / (eps1 l2 + eps2 l1), f = a (P^4/(4 Ps^2) - P^2/2),
a = 1/(2 eps0 chi), chi = susceptibility at the spontaneous state.
SI units inside; engineering units in the printed output.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve, minimize

e, eps0, hbar, kB, me = sc.e, sc.epsilon_0, sc.hbar, sc.k, sc.m_e

# Rough typical inputs for a lead zirconate titanate bilayer
Ps = np.array([0.70, 0.40])            # C/m^2
chi = np.array([80.0, 200.0])
length = np.array([50e-9, 50e-9])      # m
eps_rel = np.array([7.0, 7.0])
eps = eps0 * eps_rel
a = 1 / (2 * eps0 * chi)
band_edge = 1.0                        # eV above electrode Fermi level
mass = 1.0                             # electron masses, one subband
breakdown = 1e8                        # V/m, rough


def f(i, P):
    return a[i] * (P**4 / (4 * Ps[i]**2) - P**2 / 2)


def slope(i, P):
    return a[i] * (P**3 / Ps[i]**2 - P)


def curvature(i, P):
    return a[i] * (3 * P**2 / Ps[i]**2 - 1)


def coupling(l, ep):
    return l[0] * l[1] / (ep[0] * l[1] + ep[1] * l[0])


def poisson(P1, P2, sigma, l=length, ep=eps, n=6):
    """Discrete Gauss law; returns E1, E2, interface potential, field energy."""
    h = np.repeat(np.asarray(l) / n, n)
    perm = np.repeat(ep, n)
    P = np.repeat([P1, P2], n)
    c = perm / h
    M = np.diag(c[:-1] + c[1:]) - np.diag(c[1:-1], 1) - np.diag(c[1:-1], -1)
    rhs = -(P[1:] - P[:-1])
    rhs[n - 1] += sigma
    phi = np.concatenate(([0.0], np.linalg.solve(M, rhs), [0.0]))
    E = -np.diff(phi) / h
    return E[0], E[-1], phi[n], 0.5 * np.sum(perm * h * E**2)


K = coupling(length, eps)
bulk_energy = length[0] * f(0, Ps[0]) + length[1] * f(1, Ps[1])


def excess(P1, P2, sigma):
    return (length[0] * f(0, P1) + length[1] * f(1, P2)
            + K * (P2 - P1 - sigma)**2 / 2 - bulk_energy)


def minima(sigma):
    """All uniform local minima, lowest first, from one polynomial in P1."""
    x = Polynomial([0.0, 1.0])
    s1 = a[0] * (x**3 / Ps[0]**2 - x)
    P2 = x + sigma + s1 * (length[0] / K)
    total = length[1] * a[1] * (P2**3 / Ps[1]**2 - P2) + length[0] * s1
    found = []
    for r in total.roots():
        if abs(r.imag) < 1e-7:
            p1 = r.real
            p2 = P2(p1)
            h11 = length[0] * curvature(0, p1) + K
            h22 = length[1] * curvature(1, p2) + K
            if h11 > 0 and h11 * h22 - K**2 > 0:
                found.append((excess(p1, p2, sigma), p1, p2))
    return sorted(found)


# Field and energy formulas against the discrete Poisson solution
l_t, ep_t = np.array([60e-9, 35e-9]), eps0 * np.array([7.0, 9.0])
mis = 0.31 - 0.62 - 0.13
S_t = ep_t[0] * l_t[1] + ep_t[1] * l_t[0]
E1t, E2t, phit, Wt = poisson(0.62, 0.31, 0.13, l_t, ep_t)
assert np.isclose(E1t, l_t[1] * mis / S_t, rtol=1e-9)
assert np.isclose(E2t, -l_t[0] * mis / S_t, rtol=1e-9)
assert np.isclose(phit, -coupling(l_t, ep_t) * mis, rtol=1e-9)
assert np.isclose(Wt, coupling(l_t, ep_t) * mis**2 / 2, rtol=1e-9)


def depth_resolved(sigma, start, n=8):
    """Minimize the energy with an independent polarization in each cell."""
    h = np.repeat(length / n, n)
    perm = np.repeat(eps, n)
    free = np.repeat([0.0, sigma], n)

    def energy(P):
        D1 = np.sum(h * (P - free) / perm) / np.sum(h / perm)
        E = (D1 + free - P) / perm
        landau = np.concatenate((f(0, P[:n]), f(1, P[n:])))
        return np.sum(h * (landau + perm * E**2 / 2))

    noise = np.random.default_rng(4).uniform(-0.03, 0.03, 2 * n)
    return minimize(energy, np.repeat(start, n) + noise, method="BFGS").x


sigma_match = Ps[1] - Ps[0]
matched = minima(sigma_match)[0]
bare = [m for m in minima(0.0) if m[1] > 0 and m[2] > 0][0]
for sig, state, start in ((sigma_match, matched, (0.66, 0.43)),
                          (0.0, bare, (0.60, 0.50))):
    cells = depth_resolved(sig, start)
    assert np.max(np.abs(cells - np.repeat(state[1:], 8))) < 1e-4

# The match is the absolute minimum, and only four charges give a match
assert np.allclose(matched[1:], Ps, atol=1e-8)
scan = np.linspace(-1.3, 1.3, 53)
lowest = np.array([minima(s)[0][0] for s in scan])
assert np.all(lowest > -1e-9)
zeros = scan[lowest < 1e-8]
expected = np.sort([s2 * Ps[1] + s1 * Ps[0] for s1 in (-1, 1) for s2 in (-1, 1)])
assert len(zeros) == 4 and np.allclose(zeros, expected, atol=1e-9)

short = minima(0.9 * sigma_match)[0]
reverse = [m for m in minima(sigma_match) if m[1] < 0 and m[2] < 0]
assert len(reverse) == 1 and reverse[0][0] > 0.01
reverse = reverse[0]

# Frozen charge: response of layer 2 to an imposed change of layer 1
step = 1e-4


def frozen_P2(P1):
    return brentq(lambda p: slope(1, p) - poisson(P1, p, sigma_match)[1],
                  0.3, 0.6, xtol=1e-14)


ratio_frozen = (frozen_P2(Ps[0] + step) - frozen_P2(Ps[0] - step)) / (2 * step)
formula_frozen = K / (K + length[1] * curvature(1, Ps[1]))
assert abs(ratio_frozen - formula_frozen) < 1e-5

# Electron sheet in equilibrium with the electrodes
Cq = e**2 * mass * me / (np.pi * hbar**2)


def sheet_state(w, C, guess):
    def residual(v):
        E1, E2, phi, _ = poisson(*v)
        return [(slope(0, v[0]) - E1) / 1e8, (slope(1, v[1]) - E2) / 1e8,
                phi - w + v[2] / C]
    v, _, ok, message = fsolve(residual, guess, xtol=1e-12, full_output=True)
    assert np.max(np.abs(residual(v))) < 1e-8, message
    return v


def sheet_ratio(w, C, state):
    def P2_of(P1):
        def residual(v):
            _, E2, phi, _ = poisson(P1, v[0], v[1])
            return [(slope(1, v[0]) - E2) / 1e8, phi - w + v[1] / C]
        v = fsolve(residual, state[1:], xtol=1e-13)
        assert np.max(np.abs(residual(v))) < 1e-8
        return v[0]
    return (P2_of(state[0] + step) - P2_of(state[0] - step)) / (2 * step)


sheet = sheet_state(band_edge, Cq, [0.68, 0.44, -0.24])
assert sheet[2] < 0
ratio_sheet = sheet_ratio(band_edge, Cq, sheet)
K_sheet = K / (1 + K * Cq)
formula_sheet = K_sheet / (K_sheet + length[1] * curvature(1, sheet[1]))
assert abs(ratio_sheet - formula_sheet) < 1e-5
ideal = sheet_state(0.0, 1e6 * Cq, [0.70, 0.40, -0.30])
assert np.allclose(ideal, [Ps[0], Ps[1], sigma_match], atol=1e-5)
ratio_ideal = sheet_ratio(0.0, 1e6 * Cq, ideal)
assert abs(ratio_ideal) < 1e-5

# Sizes of neglected effects
T = 300.0
density = abs(sigma_match) / e
fermi = density * np.pi * hbar**2 / (mass * me) / e
mass_light, mass_heavy = 1.0, 8.0      # rough, in-plane principal masses
fermi_aniso = fermi * mass / np.sqrt(mass_light * mass_heavy)
E_bare = poisson(bare[1], bare[2], 0.0)
E_sheet = poisson(*sheet)
E_reverse = poisson(reverse[1], reverse[2], sigma_match)

width = 1e-9                           # m, rough width of the charge layer


def field_at_D(D):
    P = brentq(lambda p: p + eps[1] * slope(1, p) - D, 0.3, 0.9)
    return slope(1, P)


drop_width = width * quad(field_at_D, Ps[1], Ps[0])[0] / (Ps[0] - Ps[1])
screen = 1e-11                         # m, rough screening length / permittivity
drop_electrodes = screen * Ps.sum() / eps0

F = abs(E_bare[0])
lowering = np.sqrt(e * F / (4 * np.pi * eps[0]))
richardson = 4 * np.pi * e * me * kB**2 / sc.h**3
J = richardson * T**2 * np.exp(-(band_edge - lowering) * e / (kB * T))
fill_time = abs(sigma_match) / (2 * J)
wkb = 4 * np.sqrt(2 * me) * (band_edge * e)**1.5 / (3 * hbar * e * F)
trap_depth, attempt = 1.0, 1e13        # eV, 1/s, rough


def emission_time(temp):
    return np.exp(trap_depth * e / (kB * temp)) / attempt


def out(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


uC, MV, uJ = 100.0, 1e-8, 100.0
for i in (0, 1):
    out(f"Ps{i+1} input", Ps[i] * uC, "uC/cm2", ".1f")
    out(f"chi{i+1} input", chi[i], "", ".0f")
    out(f"l{i+1} input", length[i] * 1e9, "nm", ".0f")
    out(f"background permittivity {i+1} input", eps_rel[i], "", ".1f")
out("Matching charge", sigma_match * uC, "uC/cm2", ".2f")
out("Matching electron density", density * 1e-4, "1/cm2", ".3e")
out("Coupling K", K / uC, "V/(uC/cm2)")
for name, s in (("No charge", bare), ("Matched", matched),
                ("10% too little", short), ("Frozen, reversed", reverse)):
    print(f"{name}: P1 {s[1]*uC:.2f}, P2 {s[2]*uC:.2f} uC/cm2")
    out(f"{name}, excess energy", abs(s[0]) * uJ, "uJ/cm2", ".2f")
print(f"No charge: E1 {E_bare[0]*MV:.3f}, E2 {E_bare[1]*MV:.3f} MV/cm")
out("No charge, interface potential", E_bare[2], "V", ".2f")
print(f"Reversed: E1 {E_reverse[0]*MV:.3f}, E2 {E_reverse[1]*MV:.3f} MV/cm")
out("dP2/dP1, frozen charge", ratio_frozen, "", ".4f")
out("Band edge input", band_edge, "eV", ".2f")
out("Sheet mass input", mass, "electron masses", ".1f")
out("Quantum capacitance", Cq * uC, "uF/cm2", ".2f")
print(f"Electron sheet: P1 {sheet[0]*uC:.2f}, P2 {sheet[1]*uC:.2f} uC/cm2")
out("Electron sheet, charge", sheet[2] * uC, "uC/cm2", ".2f")
print(f"Electron sheet: E1 {E_sheet[0]*MV:.3f}, E2 {E_sheet[1]*MV:.3f} MV/cm")
out("Electron sheet, interface potential", E_sheet[2], "V")
out("dP2/dP1, electron sheet", ratio_sheet, "", ".4f")
out("dP2/dP1, nearly ideal mobile charge", ratio_ideal, "", ".1e")
out("Rough breakdown field input", breakdown * MV, "MV/cm", ".1f")
out("No-charge field / breakdown", F / breakdown, "", ".2f")
out("One-subband Fermi energy at match", fermi, "eV")
out("One-subband Fermi energy / kT at 300 K", fermi * e / (kB * T), "", ".1f")
print(f"Anisotropic masses input: {mass_light:.1f}, {mass_heavy:.1f}")
out("One-subband Fermi energy, anisotropic mass", fermi_aniso, "eV")
out("Charge-layer width input", width * 1e9, "nm", ".1f")
out("Peak field in charge layer", field_at_D(Ps[0]) * MV, "MV/cm", ".2f")
out("Voltage across charge layer", drop_width, "V")
out("Electrode effective screening input", screen * 1e9, "nm")
out("Voltage lost at both electrodes", drop_electrodes, "V")
out("Thermionic barrier lowering", lowering, "eV")
out("Filling time at initial rate, thermionic only, 300 K", fill_time, "s", ".1e")
out("Tunnelling exponent, no charge", wkb, "", ".1f")
print(f"Trap inputs: depth {trap_depth:.1f} eV, attempts {attempt:.0e} 1/s")
out("Trap emission time at zero field, 300 K", emission_time(300.0), "s", ".1e")
out("Trap emission time at zero field, 400 K", emission_time(400.0), "s", ".1e")
print("all good")
```

It prints:

```
Ps1 input: 70.0 uC/cm2
chi1 input: 80
l1 input: 50 nm
background permittivity 1 input: 7.0
Ps2 input: 40.0 uC/cm2
chi2 input: 200
l2 input: 50 nm
background permittivity 2 input: 7.0
Matching charge: -30.00 uC/cm2
Matching electron density: 1.872e+14 1/cm2
Coupling K: 4.034 V/(uC/cm2)
No charge: P1 56.67, P2 54.96 uC/cm2
No charge, excess energy: 101.75 uJ/cm2
Matched: P1 70.00, P2 40.00 uC/cm2
Matched, excess energy: 0.00 uJ/cm2
10% too little: P1 69.13, P2 41.98 uC/cm2
10% too little, excess energy: 0.89 uJ/cm2
Frozen, reversed: P1 -29.49, P2 -57.37 uC/cm2
Frozen, reversed, excess energy: 364.67 uJ/cm2
No charge: E1 -1.378, E2 1.378 MV/cm
No charge, interface potential: 6.89 V
Reversed: E1 1.712, E2 -1.712 MV/cm
dP2/dP1, frozen charge: 0.9346
Band edge input: 1.00 eV
Sheet mass input: 1.0 electron masses
Quantum capacitance: 66.93 uF/cm2
Electron sheet: P1 68.00, P2 44.13 uC/cm2
Electron sheet, charge: -23.54 uC/cm2
Electron sheet: E1 -0.270, E2 0.270 MV/cm
Electron sheet, interface potential: 1.352 V
dP2/dP1, electron sheet: 0.0383
dP2/dP1, nearly ideal mobile charge: 5.3e-08
Rough breakdown field input: 1.0 MV/cm
No-charge field / breakdown: 1.38
One-subband Fermi energy at match: 0.448 eV
One-subband Fermi energy / kT at 300 K: 17.3
Anisotropic masses input: 1.0, 8.0
One-subband Fermi energy, anisotropic mass: 0.158 eV
Charge-layer width input: 1.0 nm
Peak field in charge layer: 3.58 MV/cm
Voltage across charge layer: 0.145 V
Electrode effective screening input: 0.010 nm
Voltage lost at both electrodes: 1.242 V
Thermionic barrier lowering: 0.168 eV
Filling time at initial rate, thermionic only, 300 K: 1.3e+02 s
Tunnelling exponent, no charge: 49.6
Trap inputs: depth 1.0 eV, attempts 1e+13 1/s
Trap emission time at zero field, 300 K: 6.3e+03 s
Trap emission time at zero field, 400 K: 4.0e-01 s
all good
```
